# How a transducer thickness error doubles in thermoreflectance conductivity: verification in Python

```python
# Result under test: in time-domain thermoreflectance, if the film temperature
# is uniform and heat flow is one-dimensional, the ratio R = -Vin/Vout
# is unchanged when film areal heat capacity c, substrate effusivity e and
# contact conductance G are all multiplied by one factor s. A fit of k and G
# with film thickness s*d therefore returns s^2*k (3 % in d: about 6 % in k).
# Symbols: d film thickness, k substrate conductivity, e = sqrt(k*C_SUB),
# c = C_FILM*d, TAU pulse period, W0 angular modulation frequency.
# All internal quantities are in SI units.
import numpy as np
from scipy.constants import nano, micro, pico, mega, milli
from scipy.linalg import solve_banded
from scipy.optimize import brentq, least_squares
from scipy.special import erfc, erfcx

# Rough typical values: aluminium film on sapphire near room temperature
D, C_FILM, K_FILM = 80 * nano, 2.4e6, 180.0
K_SUB, C_SUB, G_CONTACT = 35.0, 3.1e6, 100 * mega
F_MOD, F_REP, BEAM = 10 * mega, 80 * mega, 10 * micro
TEMPERATURE, POWER, SOUND = 300.0, 3 * milli, 7000.0
OXIDE, C_OXIDE, ANISOTROPY = 3 * nano, 3.0e6, 1.1
ERROR = 0.03

TAU, W0 = 1 / F_REP, 2 * np.pi * F_MOD
delays = np.geomspace(100 * pico, 3600 * pico, 20)
harmonics = np.arange(-3000, 3001)
omega = W0 + 2 * np.pi * F_REP * harmonics
PULSE_SIGMA = 5 * pico          # short Gaussian pulse makes the sum converge
window = np.exp(-0.5 * (omega * PULSE_SIGMA) ** 2)
phases = np.exp(1j * np.outer(delays, omega)) * window / TAU
nodes, weights = np.polynomial.laguerre.laggauss(10)


def lumped_response(w, d, k, g):
    load = 1 / (1 / g + 1 / np.sqrt(1j * w * k * C_SUB))
    return 1 / (1j * w * C_FILM * d + load)


def layered_response(w, d, k, g, kappa2=0.0, aniso=1.0):
    q_sub = np.sqrt(aniso * kappa2 + 1j * w * C_SUB / k)
    load = 1 / (1 / g + 1 / (k * q_sub))
    q_film = np.sqrt(kappa2 + 1j * w * C_FILM / K_FILM)
    gamma, th = K_FILM * q_film, np.tanh(q_film * d)
    return (gamma + load * th) / (gamma * (load + gamma * th))


def beam_response(w, d, k, g, aniso=1.0):
    # Both beams have 1/e^2 radius BEAM; u = (kappa*BEAM)^2/4
    total = 0
    for u, weight in zip(nodes, weights):
        total = total + weight * layered_response(
            w, d, k, g, 4 * u / BEAM**2, aniso)
    return total


def signal(response, *parameters):
    return phases @ response(omega, *parameters)


def ratio(response, *parameters):
    s = signal(response, *parameters)
    return -s.real / s.imag


def fit(data, response, d_assumed):
    def residual(x):
        model = ratio(response, d_assumed, K_SUB * np.exp(x[0]),
                      G_CONTACT * np.exp(x[1]))
        return np.log(model / data)
    result = least_squares(residual, [0.0, 0.0], xtol=1e-12,
                           ftol=1e-14, gtol=1e-14)
    return np.exp(result.x[0]), np.exp(result.x[1]), np.max(np.abs(result.fun))


def pulse_sum(a, tau, w0, t, count):
    # Direct sum over past pulses, perfect contact; smooth taper at the far end
    p = np.arange(count)
    taper = 0.5 * erfc((p - count / 2) / (count / 12))
    return np.sum(erfcx(a * np.sqrt(t + p * tau)) * taper
                  * np.exp(-1j * w0 * tau * p))


# Test: layered response against a finite-volume solution of the heat equation
def finite_volume_response(w):
    nf, ns, depth = 100, 6000, 8 * micro
    dz = np.r_[np.full(nf, D / nf), np.full(ns, depth / ns)]
    cond = np.r_[np.full(nf, K_FILM), np.full(ns, K_SUB)]
    heat = np.r_[np.full(nf, C_FILM), np.full(ns, C_SUB)]
    resistance = 0.5 * dz[:-1] / cond[:-1] + 0.5 * dz[1:] / cond[1:]
    resistance[nf - 1] += 1 / G_CONTACT
    link = 1 / resistance
    bands = np.zeros((3, nf + ns), complex)
    bands[0, 1:], bands[2, :-1] = -link, -link
    bands[1] = 1j * w * heat * dz
    bands[1, :-1] += link
    bands[1, 1:] += link
    source = np.zeros(nf + ns, complex)
    source[0] = 1
    return solve_banded((1, 1), bands, source)[0] + 0.5 * dz[0] / K_FILM


for w in (W0, W0 + 10 * np.pi * F_REP):
    numeric = finite_volume_response(w)
    assert abs(layered_response(w, D, K_SUB, G_CONTACT) / numeric - 1) < 1e-3

# Test: frequency sum against direct pulse sum, perfect contact
c_area = C_FILM * D
effusivity = np.sqrt(K_SUB * C_SUB)
a_true = effusivity / c_area
direct = np.array([pulse_sum(a_true, TAU, W0, t, 20000) for t in delays])
ratio_direct = -direct.real / direct.imag
ratio_frequency = ratio(lumped_response, D, K_SUB, 1e15)
sum_difference = np.max(np.abs(ratio_frequency / ratio_direct - 1))
assert sum_difference < 2e-3

# Test: square law by fitting the time-domain data with a wrong thickness
perfect = least_squares(
    lambda x: np.log(ratio(lumped_response, D * (1 + ERROR),
                           K_SUB * np.exp(x[0]), 1e15) / ratio_direct),
    [0.0], xtol=1e-12, ftol=1e-14, gtol=1e-14)
perfect_factor = np.exp(perfect.x[0])
assert abs(perfect_factor - (1 + ERROR) ** 2) < 4e-3

# Test: limiting law R = tau*sqrt(2*w0)*e/c, in units where tau = 1
limit_quotients = []
for a, w0 in ((1e5**0.5, 0.01), (2 * 1e5**0.5, 0.01), (1e5**0.5, 0.04)):
    s = pulse_sum(a, 1.0, w0, 1e-9, 400000)
    limit_quotients.append(-s.real / s.imag / (a * np.sqrt(2 * w0)))
assert max(abs(q - 1) for q in limit_quotients) < 0.03

# Test: two-parameter fits, uniform film and one-dimensional flow
data_lumped = ratio(lumped_response, D, K_SUB, G_CONTACT)
lumped_fits = {}
for sign in (1, -1):
    s = 1 + sign * ERROR
    lumped_fits[sign] = fit(data_lumped, lumped_response, D * s)
    assert abs(lumped_fits[sign][0] - s**2) < 1e-4
    assert abs(lumped_fits[sign][1] - s) < 1e-4
    assert lumped_fits[sign][2] < 1e-5

# Test: the same fits with film conduction and radial spreading included
data_full = ratio(beam_response, D, K_SUB, G_CONTACT)
full_fits = {s: fit(data_full, beam_response, D * (1 + s * ERROR))
             for s in (1, -1)}
for sign in (1, -1):
    assert abs(full_fits[sign][0] - (1 + sign * ERROR) ** 2) < 0.006


# Logarithmic sensitivities by central differences
def sensitivities(quantity):
    base, step, out = np.array([D, K_SUB, G_CONTACT]), 1e-3, []
    for i in range(3):
        up, down = base.copy(), base.copy()
        up[i] *= np.exp(step)
        down[i] *= np.exp(-step)
        out.append(np.log(quantity(*up) / quantity(*down)) / (2 * step))
    return np.array(out)


s_ratio = sensitivities(lambda *p: ratio(lumped_response, *p))
s_in = sensitivities(lambda *p: signal(lumped_response, *p).real)
s_out = sensitivities(lambda *p: -signal(lumped_response, *p).imag)
assert np.max(np.abs(s_ratio[0] + 2 * s_ratio[1] + s_ratio[2])) < 1e-4


# Test: error factor at one delay when G is held fixed
def fixed_contact_error(relative_error):
    target = data_lumped[0]
    root = brentq(lambda x: ratio(lumped_response, D * (1 + relative_error),
                                  K_SUB * x, G_CONTACT)[0] - target,
                  0.7, 1.4, xtol=1e-13)
    return root - 1


fixed_factor = 2 + s_ratio[2, 0] / s_ratio[1, 0]
assert abs(fixed_contact_error(1e-3) / 1e-3 - fixed_factor) < 0.02
fixed_error = fixed_contact_error(ERROR)

# Sizes of neglected effects, true thickness used in each fit
data_layered = ratio(layered_response, D, K_SUB, G_CONTACT)
bias_film = fit(data_layered, lumped_response, D)[0] - 1
bias_radial = fit(data_full, layered_response, D)[0] - 1
data_aniso = ratio(beam_response, D, K_SUB, G_CONTACT, ANISOTROPY)
bias_aniso = fit(data_aniso, beam_response, D)[0] - 1
steady_rise = POWER / (2 * np.sqrt(np.pi) * K_SUB * BEAM)
pulse_rise = POWER * TAU / (np.pi * BEAM**2 * c_area)
k_shift = TEMPERATURE / (TEMPERATURE + steady_rise) - 1   # k roughly as 1/T
depth = np.sqrt(2 * K_SUB / (C_SUB * W0))
free_path = 3 * K_SUB / (C_SUB * SOUND)
bias_oxide = (c_area / (c_area + OXIDE * C_OXIDE)) ** 2 - 1
leading = TAU * np.sqrt(2 * W0) * effusivity / c_area

print(f"film thickness: {D / nano:.0f} nm; error: {100 * ERROR:.0f} %")
print(f"film heat capacity: {C_FILM / mega:.1f} MJ/(m3 K)")
print(f"film conductivity: {K_FILM:.0f} W/(m K)")
print(f"substrate conductivity: {K_SUB:.0f} W/(m K)")
print(f"substrate heat capacity: {C_SUB / mega:.1f} MJ/(m3 K)")
print(f"contact conductance: {G_CONTACT / mega:.0f} MW/(m2 K)")
print(f"modulation, pulse rate: {F_MOD/mega:.0f}, {F_REP/mega:.0f} MHz")
print(f"pulse period: {TAU / nano:.1f} ns")
print(f"beam radius, pump and probe: {BEAM / micro:.0f} um")
print(f"delay range: {delays[0]/nano:.1f} to {delays[-1]/nano:.1f} ns")
print(f"areal heat capacity: {c_area:.4f} J/(m2 K)")
print(f"effusivity: {effusivity:.0f} J/(m2 K s^0.5)")
print(f"a^2 t at first delay: {a_true**2 * delays[0]:.3f}")
print(f"w0 tau: {W0 * TAU:.3f}")
print(f"ratio, limiting law: {leading:.3f}")
print(f"ratio, uniform film, first delay: {data_lumped[0]:.3f}")
print(f"ratio, full model, first delay: {data_full[0]:.3f}")
print(f"ratio, full model, last delay: {data_full[-1]:.3f}")
print("ratio/limiting law in its regime:",
      " ".join(f"{q:.4f}" for q in limit_quotients))
print(f"frequency/pulse sum, largest difference: {100*sum_difference:.3f} %")
print(f"k error, perfect contact fit: {100*(perfect_factor-1):.2f} %")
for sign in (1, -1):
    label = f"d {100 * sign * ERROR:+.0f} %"
    for name, fits in (("uniform", lumped_fits), ("full", full_fits)):
        kf, gf, misfit = fits[sign]
        print(f"{label}, {name}: k error {100*(kf-1):+.2f} %,"
              f" G error {100*(gf-1):+.2f} %")
        print(f"  fitted k {K_SUB*kf:.2f} W/(m K),"
              f" largest misfit {100*misfit:.1e} %")
print("log sensitivities to d, k, G (uniform film):")
for name, values in (("Vin first delay", s_in[:, 0]),
                     ("-Vout first delay", s_out[:, 0]),
                     ("ratio first delay", s_ratio[:, 0]),
                     ("ratio last delay", s_ratio[:, -1])):
    print(f"  {name}: " + " ".join(f"{v:+.3f}" for v in values))
print(f"fixed G, first delay: error factor {fixed_factor:.3f}")
print(f"fixed G, first delay: k error {100 * fixed_error:+.2f} %")
print(f"k bias, film conduction neglected: {100 * bias_film:+.2f} %")
print(f"k bias, radial flow neglected: {100 * bias_radial:+.2f} %")
print(f"assumed in-plane/cross-plane k: {ANISOTROPY:.1f}")
print(f"k bias, anisotropy neglected: {100 * bias_aniso:+.3f} %")
print(f"mean absorbed power: {POWER / milli:.0f} mW")
print(f"steady rise, pulse rise: {steady_rise:.2f}, {pulse_rise:.2f} K")
print(f"k shift by steady rise at {TEMPERATURE:.0f} K: {100*k_shift:+.2f} %")
print(f"heat penetration depth: {depth / nano:.0f} nm")
print(f"assumed sound speed: {SOUND:.0f} m/s")
print(f"gray phonon mean free path: {free_path / nano:.1f} nm")
print(f"oxide: {OXIDE/nano:.0f} nm, {C_OXIDE/mega:.1f} MJ/(m3 K)")
print(f"k bias, oxide uncounted: {100 * bias_oxide:+.1f} %")
print("tests ok")
```

Printed output:

```
film thickness: 80 nm; error: 3 %
film heat capacity: 2.4 MJ/(m3 K)
film conductivity: 180 W/(m K)
substrate conductivity: 35 W/(m K)
substrate heat capacity: 3.1 MJ/(m3 K)
contact conductance: 100 MW/(m2 K)
modulation, pulse rate: 10, 80 MHz
pulse period: 12.5 ns
beam radius, pump and probe: 10 um
delay range: 0.1 to 3.6 ns
areal heat capacity: 0.1920 J/(m2 K)
effusivity: 10416 J/(m2 K s^0.5)
a^2 t at first delay: 0.294
w0 tau: 0.785
ratio, limiting law: 7.602
ratio, uniform film, first delay: 7.117
ratio, full model, first delay: 7.340
ratio, full model, last delay: 2.739
ratio/limiting law in its regime: 1.0087 0.9879 0.9987
frequency/pulse sum, largest difference: 0.024 %
k error, perfect contact fit: 6.04 %
d +3 %, uniform: k error +6.09 %, G error +3.00 %
  fitted k 37.13 W/(m K), largest misfit 1.2e-13 %
d +3 %, full: k error +5.90 %, G error +3.09 %
  fitted k 37.07 W/(m K), largest misfit 8.3e-03 %
d -3 %, uniform: k error -5.91 %, G error -3.00 %
  fitted k 32.93 W/(m K), largest misfit 1.1e-13 %
d -3 %, full: k error -5.75 %, G error -3.09 %
  fitted k 32.99 W/(m K), largest misfit 8.0e-03 %
log sensitivities to d, k, G (uniform film):
  Vin first delay: -0.935 -0.002 -0.062
  -Vout first delay: +0.151 -0.469 -0.213
  ratio first delay: -1.086 +0.467 +0.151
  ratio last delay: -0.090 +0.281 -0.471
fixed G, first delay: error factor 2.323
fixed G, first delay: k error +7.15 %
k bias, film conduction neglected: +2.34 %
k bias, radial flow neglected: +4.65 %
assumed in-plane/cross-plane k: 1.1
k bias, anisotropy neglected: +0.054 %
mean absorbed power: 3 mW
steady rise, pulse rise: 2.42, 0.62 K
k shift by steady rise at 300 K: -0.80 %
heat penetration depth: 599 nm
assumed sound speed: 7000 m/s
gray phonon mean free path: 4.8 nm
oxide: 3 nm, 3.0 MJ/(m3 K)
k bias, oxide uncounted: -8.8 %
tests ok
```
